# Why No Stationary Small-Slope Hole Joins an Infinite Flat Film: verification in Python

```python
# Result under test: a small-slope round hole with zero curvature has height
# h(r) = a*theta*ln(r/a), which is unbounded, so it cannot join an infinite flat film.
# a: hole radius; theta: contact angle through the film; H: film thickness;
# R: radius of a finite cell; gamma: surface energy; ell: restoring-force length;
# beta: cusp energy per unit slope of a faceted surface. Lengths are in nm unless noted.
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.integrate import solve_ivp, solve_bvp
from scipy.linalg import solve_banded
from scipy.optimize import brentq, minimize_scalar, nnls
from scipy.special import k0e, k1e


def log_height(r, a, theta):
    return a * theta * np.log(r / a)


def catenoid_height(r, a, theta):
    neck = a * np.sin(theta)
    return neck * (np.arccosh(r / neck) - np.log(1 / np.tan(theta / 2)))


def integrated_height(r_end, theta):
    """Height at r_end (units of a) from zero mean curvature, by arc length."""
    def rhs(s, y):
        return [np.cos(y[2]), np.sin(y[2]), -np.sin(y[2]) / y[0]]

    def reached(s, y):
        return y[0] - r_end
    reached.terminal = True
    reached.direction = 1
    sol = solve_ivp(rhs, (0, 2 * r_end + 10), [1.0, 0.0, theta],
                    events=reached, rtol=1e-11, atol=1e-13)
    return sol.y_events[0][0][1]


def cell_mean_thickness(a, R, theta):
    gap = R**2 - a**2
    return theta * a * (R**2 * np.log(R / a) / gap - 0.5 - gap / (4 * R**2))


def cell_crown(a, R, theta):
    return theta * a * (R**2 * np.log(R / a) / (R**2 - a**2) - 0.5)


def critical_radius(R, H, theta):
    return brentq(lambda a: cell_mean_thickness(a, R, theta) - H,
                  1e-3, 0.15 * R, xtol=1e-11)


def minimum_energy(a, R, H, theta, cells=2000):
    """Least energy/gamma at fixed hole radius and volume; no edge slope imposed."""
    x = np.linspace(np.log(a), np.log(R), cells + 1)
    dx = x[1] - x[0]
    band = np.zeros((3, cells))
    band[0, 1:] = -1 / dx
    band[1] = 2 / dx
    band[1, -1] = 1 / dx
    band[2, :-1] = -1 / dx
    weight = 2 * np.pi * np.exp(2 * x[1:]) * dx
    weight[-1] /= 2
    response = solve_banded((1, 1), 2 * np.pi * band, weight)
    volume = np.pi * R**2 * H
    multiplier = volume / (weight @ response)
    h = multiplier * response
    energy = 0.5 * volume * multiplier - np.pi * a**2 * theta**2 / 2
    edge_slope = (4 * h[0] - h[1]) / (2 * dx * a)
    return energy, edge_slope, h[-1]


def restored_thickness(a, ell, theta):
    return theta * ell * k0e(a / ell) / k1e(a / ell)


def restored_radius(ell, H, theta):
    return brentq(lambda a: restored_thickness(a, ell, theta) - H, 1e-2, 1e4)


def facet_thickness(a, theta, cusp):
    """cusp is beta/gamma."""
    return a * ((theta + cusp) * np.log(1 + theta / cusp) - theta)


# General stationary radial solution of surface diffusion and its special case.
r, a_s, th_s = sp.symbols("r a theta", positive=True)
c1, c2, c3, c4 = sp.symbols("c1:5")


def laplacian(f):
    return sp.diff(r * sp.diff(f, r), r) / r


basis = [sp.Integer(1), sp.log(r), r**2, r**2 * sp.log(r)]
assert all(sp.simplify(laplacian(laplacian(f))) == 0 for f in basis)
assert sp.simplify(sp.wronskian(basis, r)) != 0
general = sum(c * f for c, f in zip((c1, c2, c3, c4), basis))
flux = sp.simplify(r * sp.diff(laplacian(general), r))
assert sp.simplify(flux - 4 * c4) == 0
solved = sp.solve([flux, laplacian(general).subs(c4, 0),
                   general.subs(r, a_s), sp.diff(general, r).subs(r, a_s) - th_s],
                  [c1, c2, c3, c4], dict=True)[0]
difference = general.subs(solved) - a_s * th_s * sp.log(r / a_s)
assert sp.simplify(sp.expand_log(difference, force=True)) == 0

# Full zero-curvature surface, including an overhanging edge.
theta = np.deg2rad(20.0)
theta_large = np.deg2rad(120.0)
for angle in (theta, theta_large):
    for radius in (3.0, 30.0, 1000.0):
        direct = integrated_height(radius, angle)
        assert abs(direct / catenoid_height(radius, 1.0, angle) - 1) < 1e-6
# The relative error of the logarithm must fall as the square of the angle.
errors = [abs(integrated_height(10.0, t) / log_height(10.0, 1.0, t) - 1)
          for t in (0.10, 0.05)]
assert errors[1] < 2e-3 and abs(errors[0] / errors[1] - 4) < 0.1

# Worked example: round, rough parameters.
H, a = 50.0, 100.0
gamma = 1.0             # J/m^2
temperature = 1000.0    # K
density = 1.0e4         # kg/m^3
hamaker = 1.0e-19       # J, magnitude
modulus = 1.0e11        # Pa
stress = 1.0e8          # Pa
beta = 0.05             # J/m^2

# Critical hole in a finite cell: the energy maximum gives radius and edge angle.
R_test = 1.0e4
a_crit = critical_radius(R_test, H, theta)
peak = minimize_scalar(lambda q: -minimum_energy(q, R_test, H, theta)[0],
                       bounds=(0.4 * a_crit, 2.5 * a_crit), method="bounded",
                       options={"xatol": 1e-6})
barrier_area, peak_slope, peak_crown = minimum_energy(peak.x, R_test, H, theta)
assert abs(peak.x / a_crit - 1) < 1e-3
assert abs(peak_slope / theta - 1) < 2e-3
assert abs(peak_crown / cell_crown(a_crit, R_test, theta) - 1) < 2e-3
assert barrier_area > minimum_energy(0.5 * a_crit, R_test, H, theta)[0]
assert barrier_area > minimum_energy(2.0 * a_crit, R_test, H, theta)[0]
cells_nm = [1e3, 1e4, 1e5, 1e6]
critical = [critical_radius(R, H, theta) for R in cells_nm]
assert all(np.diff(critical) < 0)

# A linear restoring force: boundary-value solution against the Bessel formula.
ell_test = 20.0
grid = np.linspace(0, np.log(15 * ell_test), 200)
bvp = solve_bvp(lambda x, y: np.vstack((y[1], np.exp(2 * x) / ell_test**2 * y[0])),
                lambda left, right: np.array([left[1] - theta, right[0]]),
                grid, np.zeros((2, grid.size)), tol=1e-7, max_nodes=20000)
assert bvp.success
assert abs(-bvp.y[0, 0] / restored_thickness(1.0, ell_test, theta) - 1) < 1e-5

# A faceted film: constrained energy minimum, with the edge slope left free.
cusp = beta / gamma
edges = np.exp(np.linspace(0, np.log(12.0), 201))
middle, width = (edges[1:] + edges[:-1]) / 2, np.diff(edges)
root_weight = np.sqrt(middle * width)
penalty = 1e4
matrix = np.vstack((np.diag(root_weight), penalty * width))
target = np.append(-cusp * root_weight, penalty * facet_thickness(1.0, theta, cusp))
slopes, _ = nnls(matrix, target)
expected = np.maximum(0, (theta + cusp) / middle - cusp)
assert np.max(np.abs(slopes - expected)) < 1e-3

# Sizes of neglected effects.
nm = 1e-9
ell_gravity = np.sqrt(gamma / (density * const.g)) / nm
ell_vdw = np.sqrt(2 * np.pi * gamma * (H * nm)**4 / hamaker) / nm
ell_stress = gamma * modulus / stress**2 / nm
a_gravity = restored_radius(ell_gravity, H, theta)
a_vdw = restored_radius(ell_vdw, H, theta)
a_facet = H / facet_thickness(1.0, theta, cusp)
r_facet = a_facet * (1 + theta / cusp)
barrier_eV = barrier_area * nm**2 * gamma / const.e
kT_eV = const.k * temperature / const.e
r_reach = a * np.exp(H / (a * theta))
kink = np.rad2deg(theta * np.exp(-H / (a * theta)))

print(f"Film thickness H = {H:.0f} nm; hole radius a = {a:.0f} nm")
print(f"Contact angle = {np.rad2deg(theta):.0f} deg; theta = {theta:.4f} rad")
print(f"Surface energy gamma = {gamma:.2f} J/m^2; T = {temperature:.0f} K")
print(f"Logarithm prefactor a*theta = {a * theta:.2f} nm")
for radius in (2e2, 1e3, 1e4, 1e6):
    print(f"Log height at r = {radius:.0f} nm: {log_height(radius, a, theta):.1f} nm")
print(f"Log profile reaches H at r = {r_reach:.1f} nm")
print(f"Slope there, the kink against a flat film = {kink:.2f} deg")
for angle in (theta, theta_large):
    for radius in (1e3, 1e6):
        value = catenoid_height(radius, a, angle)
        print(f"Catenoid, {np.rad2deg(angle):.0f} deg, r = {radius:.0f} nm: {value:.1f} nm")
excess = log_height(1e3, a, theta) / catenoid_height(1e3, a, theta) - 1
print(f"Log height relative to catenoid, 20 deg, r = 1000 nm: {100 * excess:+.2f} %")
print(f"Log error as a fraction of log height, r = 10a, theta = 0.10 rad: {errors[0]:.2e}")
print(f"Log error as a fraction of log height, r = 10a, theta = 0.05 rad: {errors[1]:.2e}")
for R, ac in zip(cells_nm, critical):
    print(f"Cell R = {R / 1e3:.0f} um: critical hole radius = {ac:.2f} nm")
print(f"Energy-maximum radius, R = 10 um, direct = {peak.x:.2f} nm")
print(f"Edge angle found by that energy = {np.rad2deg(peak_slope):.2f} deg")
print(f"Crown height of that critical hole = {peak_crown:.2f} nm")
print(f"Energy barrier, R = 10 um = {barrier_eV:.0f} eV")
print(f"Thermal energy kT = {kT_eV:.4f} eV")
print(f"Density = {density:.0f} kg/m^3; gravity length = {ell_gravity / 1e6:.2f} mm")
print(f"Stationary radius with gravity = {a_gravity:.2f} nm")
print(f"Hamaker magnitude = {hamaker:.1e} J; its length = {ell_vdw / 1e3:.1f} um")
print(f"Stationary radius if that force restores = {a_vdw:.2f} nm")
print(f"Modulus = {modulus / 1e9:.0f} GPa; film stress = {stress / 1e6:.0f} MPa")
print(f"Stress length gamma*E/stress^2 = {ell_stress / 1e3:.1f} um")
print(f"Facet cusp energy beta = {beta:.2f} J/m^2")
print(f"Stationary radius in faceted film = {a_facet:.1f} nm")
print(f"Its profile meets the facet at r = {r_facet:.1f} nm")
print("verified")
```

Output:

```
Film thickness H = 50 nm; hole radius a = 100 nm
Contact angle = 20 deg; theta = 0.3491 rad
Surface energy gamma = 1.00 J/m^2; T = 1000 K
Logarithm prefactor a*theta = 34.91 nm
Log height at r = 200 nm: 24.2 nm
Log height at r = 1000 nm: 80.4 nm
Log height at r = 10000 nm: 160.8 nm
Log height at r = 1000000 nm: 321.5 nm
Log profile reaches H at r = 418.9 nm
Slope there, the kink against a flat film = 4.77 deg
Catenoid, 20 deg, r = 1000 nm: 79.8 nm
Catenoid, 20 deg, r = 1000000 nm: 316.1 nm
Catenoid, 120 deg, r = 1000 nm: 319.3 nm
Catenoid, 120 deg, r = 1000000 nm: 917.7 nm
Log height relative to catenoid, 20 deg, r = 1000 nm: +0.73 %
Log error as a fraction of log height, r = 10a, theta = 0.10 rad: 5.92e-04
Log error as a fraction of log height, r = 10a, theta = 0.05 rad: 1.48e-04
Cell R = 1 um: critical hole radius = 79.70 nm
Cell R = 10 um: critical hole radius = 27.92 nm
Cell R = 100 um: critical hole radius = 18.22 nm
Cell R = 1000 um: critical hole radius = 13.71 nm
Energy-maximum radius, R = 10 um, direct = 27.92 nm
Edge angle found by that energy = 20.00 deg
Crown height of that critical hole = 52.44 nm
Energy barrier, R = 10 um = 8623 eV
Thermal energy kT = 0.0862 eV
Density = 10000 kg/m^3; gravity length = 3.19 mm
Stationary radius with gravity = 11.31 nm
Hamaker magnitude = 1.0e-19 J; its length = 19.8 um
Stationary radius if that force restores = 20.49 nm
Modulus = 100 GPa; film stress = 100 MPa
Stress length gamma*E/stress^2 = 10.0 um
Facet cusp energy beta = 0.05 J/m^2
Stationary radius in faceted film = 104.2 nm
Its profile meets the facet at r = 831.7 nm
verified
```
